## Interaction parameters from a critical point: a subregular fcc Al–Zn model

### Problem

A model fcc Al–Zn solution has the molar Gibbs energy, apart from terms linear in composition,

$$g(x,T)=RT\,[x\ln x+(1-x)\ln(1-x)]+x(1-x)\,[L_0+L_1(1-2x)],$$

where $x$ is the mole fraction of Zn and $1-2x=x_{\rm Al}-x_{\rm Zn}$. The pressure is fixed, $L_0$ and $L_1$ are assumed independent of temperature, and fcc is the only phase considered. Interface and coherency-strain energies are excluded. Subscripts $x$ denote derivatives at constant $T$ and $P$.

The following readings were made up for this exercise and rounded as data are. Their standard errors are taken as independent.

| Reading | Value | Standard error |
|---|---|---|
| Temperature at the top of the miscibility gap, $T_c$ | 625 K | 2 K |
| Zn fraction at the top of the gap, $x_c$ | 0.390 | 0.005 |
| Slope $m=\partial\mu_{\rm Zn}/\partial x$ at $x_1=$ 0.20, $T_1=$ 650 K | 6.4 kJ/mol | 0.2 kJ/mol |

Infer $L_0$ and $L_1$ from the first two readings, with their errors and covariance. Then test the model against the third reading, treating $x_1$ and $T_1$ as free of error.

### Conditions at the critical point

Form a small amount of solution of composition $x+\xi$ from a large reservoir of composition $x$. The cost per mole formed is

$$g(x+\xi)-g(x)-\xi g_x=\tfrac12 g_{xx}\xi^2+\tfrac16 g_{xxx}\xi^3+\tfrac1{24}g_{xxxx}\xi^4+\dots$$

A stable state requires this cost to be non-negative for small $\xi$ of either sign. On the stability limit $g_{xx}=0$, and the cubic term then leads. It changes sign with $\xi$, so it must vanish, and the quartic term must not be negative:

$$g_{xx}=g_{xxx}=0,\qquad g_{xxxx}\ge 0 .$$

For a pure fluid the same argument applies to the molar Helmholtz energy $f(v)$ at fixed $T$. Since $P=-f_v$, it gives $P_v=P_{vv}=0$ with $P_{vvv}\le0$.

### Solving for the parameters

Define

$$\varphi(x)=\frac1{x(1-x)},\qquad E(x)=2L_0+6L_1(1-2x).$$

Differentiating $g$ twice gives

$$g_{xx}=RT\varphi(x)-E(x).$$

The function $E$ is linear in $x$. The two critical conditions say that $E$ and $RT_c\varphi$ have the same value and the same slope at $x_c$. Hence $E$ is the tangent line

$$E(x)=RT_c\,[\varphi(x_c)+(x-x_c)\varphi'(x_c)].$$

Its value at $x=\tfrac12$ is $2L_0$ and its slope is $-12L_1$. With $p=x_c(1-x_c)$ and $q=1-2x_c$, we have $\varphi'(x_c)=-q/p^2$ and $q^2=1-4p$. Therefore

$$L_0=RT_c\,\frac{6p-1}{4p^2},\qquad L_1=RT_c\,\frac{q}{12p^2}.$$

The readings give $p=$ 0.2379, $q=$ 0.220 and $RT_c=$ 5.20 kJ/mol, so that

- $L_0=$ 9.81 kJ/mol,
- $L_1=$ 1.68 kJ/mol.

These parameters must also place $(x_c,T_c)$ at the top of the gap. The second derivative

$$\varphi''(x)=\frac2{x^3}+\frac2{(1-x)^3}$$

is positive for $0<x<1$, so $\varphi$ lies above its tangent except at the point of contact. At $T_c$, therefore, $g_{xx}$ is positive everywhere except at $x_c$, where it is zero, and $g$ is strictly convex. Raising $T$ adds the positive term $R(T-T_c)\varphi$ to $g_{xx}$, so there is no gap at or above $T_c$. Below $T_c$, $g_{xx}(x_c,T)=R(T-T_c)\varphi(x_c)$ is negative, and the homogeneous solution at $x_c$ is unstable.

### How the errors carry through

Let $\sigma_T$ and $\sigma_x$ be the standard errors of $T_c$ and $x_c$. At fixed $x_c$, both parameters are proportional to $T_c$. At fixed $T_c$, differentiate the tangent line with respect to its point of contact. The terms in $\varphi'(x_c)$ cancel, leaving

$$\frac{\partial E(x)}{\partial x_c}=(x-x_c)K,\qquad K=RT_c\,\varphi''(x_c)=g_{xxxx}(x_c,T_c).$$

The fourth derivative at the critical point thus sets the sensitivity to $x_c$. Reading off the value at $x=\tfrac12$ and the slope gives

$$\frac{\partial L_0}{\partial x_c}=\frac{qK}{4},\qquad \frac{\partial L_1}{\partial x_c}=-\frac{K}{12}.$$

To first order in the independent errors,

$$\sigma_{L_0}^2=\left(\frac{L_0\sigma_T}{T_c}\right)^2+\left(\frac{qK\sigma_x}{4}\right)^2,$$

$$\sigma_{L_1}^2=\left(\frac{L_1\sigma_T}{T_c}\right)^2+\left(\frac{K\sigma_x}{12}\right)^2,$$

$$\operatorname{cov}(L_0,L_1)=L_0L_1\left(\frac{\sigma_T}{T_c}\right)^2-\frac{qK^2\sigma_x^2}{48}.$$

Here $K=$ 221 kJ/mol, and the results are

| Parameter | Value (kJ/mol) | Standard error (kJ/mol) | Relative error (%) |
|---|---|---|---|
| $L_0$ | 9.81 | 0.07 | 0.70 |
| $L_1$ | 1.68 | 0.09 | 5.5 |

The correlation coefficient is −0.86. The relative error of $L_1$ is more than five times that of $L_0$.

The linear step can be checked by evaluating the full formula for $L_1$ at $x_c-\sigma_x$ and $x_c+\sigma_x$, with $T_c$ fixed. This gives 1.78 and 1.59 kJ/mol. Half their difference agrees with $K\sigma_x/12$ within 1 per cent.

### Testing the third reading

The chemical potential of Zn is $\mu_{\rm Zn}=g+(1-x)g_x$, apart from a constant at fixed $T$. Differentiation gives

$$\frac{\partial\mu_{\rm Zn}}{\partial x}=(1-x)g_{xx}.$$

The third reading therefore corresponds to $g_{xx}=m/(1-x_1)=$ 8.00 ± 0.25 kJ/mol. The inferred parameters predict

$$g_{xx}(x_1,T_1)=RT_1\varphi(x_1)-E(x_1),$$

which equals 8.10 kJ/mol. Because $T_1$ and $x_1$ are fixed, the error of the prediction is that of $E(x_1)$:

$$\sigma_E^2=\left(\frac{E(x_1)\sigma_T}{T_c}\right)^2+[(x_1-x_c)K\sigma_x]^2 .$$

This gives $\sigma_E=$ 0.23 kJ/mol. Dropping the covariance of $L_0$ and $L_1$ would instead give 0.36 kJ/mol, an overestimate. At $x_1=x_c$ the contribution of $\sigma_x$ would vanish to first order, because moving the point of contact leaves the tangent line's value there unchanged to that order.

The reading minus the prediction is -0.10 kJ/mol, and the combined standard error is 0.34 kJ/mol. The magnitude of the discrepancy is 0.29 combined standard errors. The third reading is thus consistent with the two-parameter model at the level of one standard error.